# Why the largest eigenvector component may fail to name a level: a program that tests the result

```python
# Result under test: in the p^3 configuration the three J = 3/2 levels have
# distinct leading LS terms only for x = zeta/F_2 < 18. Above that value the
# lowest and highest levels both have 2P as their largest component.
# Symbols: F_2 = F^2/25 (Slater integral), zeta = spin-orbit parameter,
# x = zeta/F_2. Energies are relative to 3 F_0. Term order is 4S, 2D, 2P.
# The reference side is a full 20-determinant calculation with Coulomb
# matrix elements obtained by angular quadrature.
from itertools import permutations
import numpy as np
from scipy.optimize import brentq

# Angular quadrature of the quadrupole tensor between real p orbitals.
cos_t, w_t = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
ct, ph = [g.ravel() for g in np.meshgrid(cos_t, phi, indexing="ij")]
weight = np.repeat(w_t, 16) * 2 * np.pi / 16
st = np.sqrt(1 - ct**2)
n = np.array([st * np.cos(ph), st * np.sin(ph), ct])
p_orb = np.sqrt(3 / (4 * np.pi)) * n
tensor = np.einsum("ag,bg->abg", n, n) - np.eye(3)[:, :, None] / 3
quad = np.einsum("g,cg,dg,abg->abcd", weight, p_orb, p_orb, tensor)

# Direct and exchange integrals (units of F_2) for m = 1, 0, -1.
r2 = np.sqrt(0.5)
to_m = np.array([[-r2, 0, r2], [-1j * r2, 0, -1j * r2], [0, 1, 0]])
quad_m = np.einsum("cm,abcd,dn->abmn", to_m.conj(), quad, to_m)
direct = 37.5 * np.einsum("abmm,abnn->mn", quad_m, quad_m).real
exchange = 37.5 * np.einsum("abmn,abnm->mn", quad_m, quad_m).real
assert np.allclose(direct, [[1, -2, 1], [-2, 4, -2], [1, -2, 1]], atol=1e-10)
assert np.allclose([exchange[0, 1], exchange[1, 2], exchange[0, 2]],
                   [3, 3, 6], atol=1e-10)

# Fermion operators for six spin orbitals, restricted to three electrons.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for i in range(6):
    op = np.eye(1)
    for k in range(6):
        op = np.kron(op, parity if k < i else lower if k == i else np.eye(2))
    annihilate.append(op)
count = sum(np.diag(a.T @ a) for a in annihilate)
sector = np.where(np.abs(count - 3) < 1e-9)[0]
assert len(sector) == 20
hop = np.array([[(ai.T @ aj)[np.ix_(sector, sector)] for aj in annihilate]
                for ai in annihilate])


def lift(one_body):
    """Three-electron matrix of a one-electron operator."""
    return np.einsum("ij,ijkl->kl", one_body, hop)


levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1, -1
l_one = [np.kron(-1j * levi[a], np.eye(2)) for a in range(3)]
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
s_one = [np.kron(np.eye(3), m / 2) for m in pauli]
L = [lift(m) for m in l_one]
S = [lift(m) for m in s_one]
J = [L[a] + S[a] for a in range(3)]
L_sq = sum(m @ m for m in L)
J_sq = sum(m @ m for m in J)
spin_orbit = lift(sum(l_one[a] @ s_one[a] for a in range(3)))
coulomb = np.zeros((20, 20), dtype=complex)   # in units of F_2
for a in range(3):
    for b in range(3):
        q = np.kron(quad[a, b], np.eye(2))
        coulomb += 25 * 0.75 * (lift(q) @ lift(q) - lift(q @ q))
for op in (coulomb, spin_orbit):
    for comp in J:
        assert np.allclose(op @ comp, comp @ op, atol=1e-9)

# The three states with J = 3/2 and M = 3/2.
values, vectors = np.linalg.eigh(J_sq + J[2])
block = vectors[:, np.abs(values - 5.25) < 1e-7]
assert block.shape[1] == 3


def small(op):
    return block.conj().T @ op @ block


he, hso = small(coulomb), small(spin_orbit)
l_values, l_vectors = np.linalg.eigh(small(L_sq))
assert np.allclose(l_values, [0, 2, 6], atol=1e-8)
terms = l_vectors[:, [0, 2, 1]]
jj_energy, jj_states = np.linalg.eigh(hso)
assert np.allclose(jj_energy, [-1.5, 0, 1.5], atol=1e-9)

# Derived term energies and spin-orbit elements against the full model.
he_ls = terms.conj().T @ he @ terms
hso_ls = terms.conj().T @ hso @ terms
root = np.sqrt(5) / 2
assert np.allclose(he_ls, np.diag([-15, -6, 0]), atol=1e-8)
assert np.allclose(np.abs(hso_ls), [[0, 0, 1], [0, 0, root], [1, root, 0]],
                   atol=1e-8)
jj_in_ls = np.abs(jj_states.conj().T @ terms)**2
assert np.allclose(jj_in_ls, [[2/9, 5/18, 1/2], [5/9, 4/9, 0],
                              [2/9, 5/18, 1/2]], atol=1e-8)


def solve(x):
    """Energies in F_2, eigenvectors, and weights[level, term]."""
    e, v = np.linalg.eigh(he + x * hso)
    return e, v, np.abs(v.conj().T @ terms)**2


# Component ratios, secular equation and complete 20-state spectrum.
for x in (0.5, 3.0, 10.0, 19.0, 40.0, 90.0):
    e, v, w = solve(x)
    formula = np.array([x**2 / (e + 15)**2, 1.25 * x**2 / (e + 6)**2,
                        np.ones(3)]).T
    formula /= formula.sum(axis=1)[:, None]
    assert np.allclose(w, formula, atol=1e-7)
    secular = e * (e + 15) * (e + 6) - x**2 * (e + 6 + 1.25 * (e + 15))
    assert np.max(np.abs(secular)) < 1e-7 * (1 + x)**3
    every = np.linalg.eigvalsh(coulomb + x * spin_orbit)
    expected = np.sort(np.concatenate([np.repeat(e, 4), [-6] * 6, [0] * 2]))
    assert np.allclose(every, expected, atol=1e-7)

# Thresholds found from the numerical weights.
x_low = brentq(lambda x: solve(x)[2][0, 0] - solve(x)[2][0, 2], 10, 30)
x_high = brentq(lambda x: solve(x)[2][1, 1] - solve(x)[2][1, 0], 10, 30)
x_high_formula = 6 * np.sqrt(51 - 18 * np.sqrt(5))
assert abs(x_low - 18) < 1e-7
assert abs(x_high - x_high_formula) < 1e-7
e_high = solve(x_high)[0][1]
assert abs(e_high - (18 * np.sqrt(5) - 51)) < 1e-7


def best_match(w):
    """One-to-one naming with the largest sum of assigned weights."""
    return max(permutations(range(3)),
               key=lambda p: sum(w[i, p[i]] for i in range(3)))


x_split = brentq(lambda x: (lambda w: w[0, 0] + w[1, 1] - w[0, 1] - w[1, 0])
                 (solve(x)[2]), 20, 40)
for x in np.arange(0.03, 200, 0.1):
    w = solve(x)[2]
    if x < 18:
        pattern = (0, 1, 2)
    elif x < x_high_formula:
        pattern = (2, 1, 2)
    else:
        pattern = (2, 0, 2)
    assert tuple(np.argmax(w, axis=1)) == pattern
    if abs(x - x_split) > 1e-3:
        assert best_match(w) == ((0, 1, 2) if x < x_split else (1, 0, 2))

names = ["4S", "2D", "2P"]
F2 = 1000.0   # chosen model parameter, cm^-1
print(f"F_2 = {F2:.0f} cm^-1, F^2 = {25 * F2:.0f} cm^-1")
print("direct integrals / F_2: (1,1) %.0f, (1,0) %.0f, (0,0) %.0f, (1,-1) %.0f"
      % (direct[0, 0], direct[0, 1], direct[1, 1], direct[0, 2]))
print("exchange integrals / F_2: (1,0) %.0f, (1,-1) %.0f"
      % (exchange[0, 1], exchange[0, 2]))
print("term energies / F_2 (4S, 2D, 2P): %.1f, %.1f, %.1f"
      % tuple(np.diag(he_ls).real + 0.0))
print("|spin-orbit| / zeta: 4S-2P %.4f, 2D-2P %.4f"
      % (abs(hso_ls[0, 2]), abs(hso_ls[1, 2])))
print("jj-limit levels: energy/zeta and weights of 4S, 2D, 2P")
for i in range(3):
    print("  %.1f: %.4f %.4f %.4f" % (round(jj_energy[i], 6) + 0.0,
                                     *jj_in_ls[i]))
print(f"lowest level, 4S = 2P weights at zeta/F_2 = {x_low:.4f}")
print(f"middle level, 2D = 4S weights at zeta/F_2 = {x_high:.4f}")
print(f"middle-level energy there / F_2 = {e_high:.4f}")
print(f"the two one-to-one rules part at zeta/F_2 = {x_split:.4f}")

# Lande factors: operator expectation against the weighted mean of terms.
magnetic = small(L[2] + 2 * S[2]) / 1.5
g_terms = np.array([2, 4 / 5, 4 / 3])
for zeta in (10000.0, 19000.0, 40000.0):
    e, v, w = solve(zeta / F2)
    g = np.diag(v.conj().T @ magnetic @ v).real
    assert np.allclose(g, w @ g_terms, atol=1e-8)
    print(f"zeta = {zeta:.0f} cm^-1: E (cm^-1); weights 4S, 2D, 2P; lead; g")
    for i in range(3):
        print("  %.1f; %.4f %.4f %.4f; %s; %.4f"
              % (F2 * e[i], *w[i], names[int(np.argmax(w[i]))], g[i]))
    match = best_match(w)
    total = sum(w[i, match[i]] for i in range(3))
    print("  largest-sum naming: %s; sum %.4f; energy-order sum %.4f"
          % (", ".join(names[k] for k in match), total, np.trace(w)))

# The same question asked in the jj basis.
jj_names = ["(1/2)^2(3/2)", "(1/2)(3/2)^2", "(3/2)^3"]
print("jj weights in the order " + ", ".join(jj_names))
for zeta in (500.0, 40000.0):
    v = solve(zeta / F2)[1]
    w_jj = np.abs(v.conj().T @ jj_states)**2
    lead = np.argmax(w_jj, axis=1)
    if zeta < F2:
        assert lead[0] == lead[1] == 1
    else:
        assert tuple(lead) == (0, 1, 2)
    print(f"zeta = {zeta:.0f} cm^-1, levels from bottom to top:")
    for i in range(3):
        print("  %.4f %.4f %.4f; lead %s" % (*w_jj[i], jj_names[lead[i]]))

print("every check passed")
```

Printed output:

```
F_2 = 1000 cm^-1, F^2 = 25000 cm^-1
direct integrals / F_2: (1,1) 1, (1,0) -2, (0,0) 4, (1,-1) 1
exchange integrals / F_2: (1,0) 3, (1,-1) 6
term energies / F_2 (4S, 2D, 2P): -15.0, -6.0, 0.0
|spin-orbit| / zeta: 4S-2P 1.0000, 2D-2P 1.1180
jj-limit levels: energy/zeta and weights of 4S, 2D, 2P
  -1.5: 0.2222 0.2778 0.5000
  0.0: 0.5556 0.4444 0.0000
  1.5: 0.2222 0.2778 0.5000
lowest level, 4S = 2P weights at zeta/F_2 = 18.0000
middle level, 2D = 4S weights at zeta/F_2 = 19.6730
middle-level energy there / F_2 = -10.7508
the two one-to-one rules part at zeta/F_2 = 30.1704
zeta = 10000 cm^-1: E (cm^-1); weights 4S, 2D, 2P; lead; g
  -22027.9; 0.5766 0.1386 0.2848; 4S; 1.6438
  -10098.4; 0.3302 0.5904 0.0793; 2D; 1.2386
  11126.3; 0.0932 0.2710 0.6359; 2P; 1.2509
  largest-sum naming: 4S, 2D, 2P; sum 1.8029; energy-order sum 1.8029
zeta = 19000 cm^-1: E (cm^-1); weights 4S, 2D, 2P; lead; g
  -34438.7; 0.3801 0.2220 0.3979; 2P; 1.4683
  -10733.1; 0.4840 0.4916 0.0244; 2D; 1.3938
  24171.8; 0.1359 0.2864 0.5777; 2P; 1.2712
  largest-sum naming: 4S, 2D, 2P; sum 1.4495; energy-order sum 1.4495
zeta = 40000 cm^-1: E (cm^-1); weights 4S, 2D, 2P; lead; g
  -65407.3; 0.2867 0.2580 0.4553; 2P; 1.3869
  -10939.1; 0.5390 0.4555 0.0056; 4S; 1.4497
  55346.4; 0.1743 0.2865 0.5392; 2P; 1.2967
  largest-sum naming: 2D, 4S, 2P; sum 1.3361; energy-order sum 1.2813
jj weights in the order (1/2)^2(3/2), (1/2)(3/2)^2, (3/2)^3
zeta = 500 cm^-1, levels from bottom to top:
  0.2458 0.5529 0.2013; lead (1/2)(3/2)^2
  0.3448 0.4458 0.2095; lead (1/2)(3/2)^2
  0.4094 0.0013 0.5893; lead (3/2)^3
zeta = 40000 cm^-1, levels from bottom to top:
  0.9945 0.0037 0.0018; lead (1/2)^2(3/2)
  0.0039 0.9943 0.0019; lead (1/2)(3/2)^2
  0.0016 0.0021 0.9963; lead (3/2)^3
every check passed
```
